**Soft transverse and stiff longitudinal polar modes near a displacive transition**

The program tests μω_TO² = k and μω_LO² = k + K with K = Z²/(ε₀ε∞V), where k is the mode stiffness at zero macroscopic field, μ the reduced mass, Z the Born charge, V the cell volume and ε∞ the electronic permittivity. An Ewald sum over a cubic dipole lattice gives the local fields, and the program asserts that they reproduce both stiffnesses and the Lyddane–Sachs–Teller ratio. It also asserts the stiffening of a quartic well by thermal motion, the product rule for several polar modes, and the added stiffness of a shorted film with passive layers, found from a numerical Poisson solution. Further assertions cover damping, coupling to light and screening by free carriers. For rough barium strontium titanate parameters, the transverse energy falls from 7.68 meV at 400 K to zero at 250 K, while the one-mode longitudinal energy stays near 84.5 meV. With two further polar modes, the lowest longitudinal energy at the transition is 20.6 meV, which is lower but still finite.

## Check in Python

```python
"""Soft transverse and stiff longitudinal polar modes near a displacive transition.

Result under test: mu*w_TO^2 = k(T) and mu*w_LO^2 = k(T) + K, where
K = Z^2/(eps0*eps_inf*V) is the stiffness added by the depolarising field.
  k       mode stiffness at zero macroscopic field, A*(T-T0) near T0
  Z, mu   Born charge and reduced mass of the soft mode
  V       cell volume;  eps_inf  electronic relative permittivity
  C       Curie constant, Z^2/(eps0*V*A)
Material parameters are rough values typical of barium strontium titanate.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

eps_inf = 5.5


# ---- Local fields in a cubic dipole lattice, from an Ewald sum ----
# Units here: cell edge 1 and 4*pi*eps0 = 1.
def dipole_field_matrix(wavevector, eta):
    """Field at one site due to all other dipoles p*exp(i q.R)."""
    total = np.eye(3) * 4 * eta**3 / (3 * np.sqrt(np.pi))
    for n in itertools.product(range(-5, 6), repeat=3):
        g = wavevector + 2 * np.pi * np.array(n)
        g2 = g @ g
        total = total - 4 * np.pi * np.outer(g, g) / g2 * np.exp(-g2 / (4 * eta**2))
        if n == (0, 0, 0):
            continue
        r = np.array(n, float)
        d2 = r @ r
        d = np.sqrt(d2)
        gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-eta**2 * d2) / d2
        b = erfc(eta * d) / d**3 + gauss
        c = 3 * erfc(eta * d) / d**5 + gauss * (2 * eta**2 + 3 / d2)
        total = total + np.cos(wavevector @ r) * (np.outer(r, r) * c - np.eye(3) * b)
    return total


direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
small_q = 2 * np.pi * 0.0005 * direction
field_matrix = dipole_field_matrix(small_q, 2.0)
assert np.allclose(field_matrix, dipole_field_matrix(small_q, 2.5), atol=1e-8)
field_values, field_vectors = np.linalg.eigh(field_matrix)
assert abs(field_vectors[:, 0] @ direction) > 0.9999
# Local field divided by P/eps0: expected -2/3 (longitudinal), +1/3 (transverse)
local_factors = field_values / (4 * np.pi)
assert np.allclose(local_factors, [-2 / 3, 1 / 3, 1 / 3], atol=1e-4)

bare_charge = 1.0
polarisability = 3 / (4 * np.pi) * (eps_inf - 1) / (eps_inf + 2)
born_charge = bare_charge * (eps_inf + 2) / 3
critical_spring = 4 * np.pi / 3 * bare_charge * born_charge
for excess in (0.0, 0.05, 0.5):
    spring = critical_spring * (1 + excess)
    stiffness = spring - bare_charge**2 * field_values / (1 - polarisability * field_values)
    k_long, k_trans = stiffness[0], stiffness[1]
    assert abs(k_trans - excess * critical_spring) < 1e-3
    assert abs(k_long - k_trans - 4 * np.pi * born_charge**2 / eps_inf) < 2e-3
    if excess > 0:
        # static permittivity from the total polarisability of a cell
        x = 4 * np.pi / 3 * (polarisability + bare_charge**2 / spring)
        eps_static = (1 + 2 * x) / (1 - x)
        assert abs(eps_static / eps_inf / (k_long / k_trans) - 1) < 2e-3

# ---- Thermal motion stiffens a quartic well; curvature below T0 ----
nodes, weights = np.polynomial.hermite_e.hermegauss(8)
weights = weights / weights.sum()
quartic, step = 0.7, 1e-3
for spread in (0.3, 0.9):
    def averaged_energy(centre):
        u = centre + spread * nodes
        return weights @ (-0.5 * u**2 + 0.25 * quartic * u**4)
    curvature = (averaged_energy(step) - 2 * averaged_energy(0.0)
                 + averaged_energy(-step)) / step**2
    assert abs(curvature - (-1 + 3 * quartic * spread**2)) < 1e-4


def landau_energy(u):
    return -0.5 * 0.4 * u**2 + 0.25 * quartic * u**4


minimum = minimize_scalar(landau_energy, bounds=(0.1, 2), method="bounded",
                          options={"xatol": 1e-9}).x
curvature = (landau_energy(minimum + step) - 2 * landau_energy(minimum)
             + landau_energy(minimum - step)) / step**2
assert abs(curvature - 2 * 0.4) < 1e-4

# ---- Worked example, SI units ----
T0, curie_constant = 250.0, 1.0e5
cell_edge = 0.395e-9
volume = cell_edge**3
charge_number, mass_number = 8.0, 20.0
charge = charge_number * sc.e
mass = mass_number * sc.atomic_mass
A = charge**2 / (sc.epsilon_0 * volume * curie_constant)
K = charge**2 / (sc.epsilon_0 * eps_inf * volume)


def energy_meV(k):
    return sc.hbar * np.sqrt(k / mass) / sc.e * 1e3


omega_dep = energy_meV(K)
print(f"cell edge {cell_edge*1e9:.3f} nm, eps_inf {eps_inf:.1f}")
print(f"Born charge {charge_number:.1f} e, reduced mass {mass_number:.1f} u")
print(f"T0 {T0:.0f} K, Curie constant {curie_constant:.0f} K")
print(f"local field/(P/eps0): long {local_factors[0]:.4f}, trans {local_factors[1]:.4f}")
print(f"stiffness slope A = {A:.5f} N/m per K")
print(f"depolarising stiffness K = {K:.1f} N/m")
print(f"longitudinal energy at T0 = {omega_dep:.2f} meV")
print(f"longitudinal frequency at T0 = {omega_dep*1e-3*sc.e/sc.h/1e12:.2f} THz")
print("T (K), k (N/m), TO (meV), LO (meV), eps(0):")
for T in (400.0, 350.0, 300.0, 260.0, 250.0):
    k = A * (T - T0)
    eps_text = f"{eps_inf + curie_constant/(T-T0):.0f}" if T > T0 else "diverges"
    print(f"  {T:.0f}  {k:.3f}  {energy_meV(k):.2f}  {energy_meV(k+K):.2f}  {eps_text}")
print(f"one-mode cooling for LO instability C/eps_inf = {curie_constant/eps_inf:.0f} K")

# ---- Several polar modes (energies in meV) ----
strengths = np.array([omega_dep, 30.0, 35.0])
other_modes = np.array([22.0, 67.0])


def longitudinal_matrix(soft_squared, s):
    return np.diag(np.r_[soft_squared, other_modes**2]) + np.outer(s, s)


soft_300 = energy_meV(A * (300 - T0))
trans_sq = np.r_[soft_300, other_modes]**2
edges = np.r_[soft_300, other_modes, 300.0]
zeros = np.array([brentq(lambda w: 1 + np.sum(strengths**2 / (trans_sq - w * w)),
                         edges[i] + 1e-7, edges[i + 1] - 1e-7) for i in range(3)])
modes_300 = np.sqrt(np.linalg.eigvalsh(longitudinal_matrix(soft_300**2, strengths)))
assert np.allclose(zeros, modes_300, rtol=1e-7)
parts = strengths**2 / (trans_sq - zeros[:, None]**2)**2
soft_share = parts[:, 0] / parts.sum(axis=1)
assert abs(soft_share.sum() - 1) < 1e-6
assert abs(soft_share @ zeros**2 / (soft_300**2 + omega_dep**2) - 1) < 1e-6

values_T0, vectors_T0 = np.linalg.eigh(longitudinal_matrix(0.0, strengths))
modes_T0 = np.sqrt(values_T0)
share_T0 = vectors_T0[0]**2
assert abs(np.prod(values_T0) / (omega_dep**2 * np.prod(other_modes**2)) - 1) < 1e-9
assert 0 < modes_T0[0] < other_modes[0]
nonpolar = strengths * np.array([0.0, 1.0, 1.0])
assert abs(np.linalg.eigvalsh(longitudinal_matrix(0.0, nonpolar))[0]) < 1e-8
background_ratio = 1 + np.sum(strengths[1:]**2 / other_modes**2)
eps_background = eps_inf * background_ratio
marginal = longitudinal_matrix(-omega_dep**2 / background_ratio, strengths)
assert abs(np.linalg.eigvalsh(marginal)[0]) < 1e-6
print("other TO modes (meV):", " ".join(f"{w:.1f}" for w in other_modes))
print("their strengths (meV):", " ".join(f"{s:.1f}" for s in strengths[1:]))
print("three LO modes at 300 K (meV):", " ".join(f"{w:.2f}" for w in modes_300))
print("three LO modes at T0 (meV):", " ".join(f"{w:.2f}" for w in modes_T0))
print("soft-mode share of each at T0:", " ".join(f"{w:.3f}" for w in share_T0))
print(f"background permittivity with other modes = {eps_background:.2f}")
print(f"three-mode cooling for LO instability = {curie_constant/eps_background:.0f} K")


# ---- Shorted film with passive layers: one-dimensional Poisson problem ----
def film_stiffness(film_cells, side_cells, cell, eps_passive):
    """Stiffness from the field produced by a uniform mode displacement."""
    count = film_cells + 2 * side_cells
    eps = np.full(count, eps_passive * sc.epsilon_0)
    film = slice(side_cells, side_cells + film_cells)
    eps[film] = eps_inf * sc.epsilon_0
    displacement = 1e-12
    polarisation = np.zeros(count)
    polarisation[film] = charge * displacement / volume
    scaled = eps / (eps_inf * sc.epsilon_0)
    matrix = (np.diag(scaled[:-1] + scaled[1:])
              - np.diag(scaled[1:-1], 1) - np.diag(scaled[1:-1], -1))
    source = (polarisation[:-1] - polarisation[1:]) * cell / (eps_inf * sc.epsilon_0)
    potential = np.r_[0.0, np.linalg.solve(matrix, source), 0.0]
    field = -np.diff(potential) / cell
    return -charge * field[film].mean() / displacement


grid = 0.05e-9
film_cells, side_cells, eps_passive = 400, 4, 10.0
thickness, passive = film_cells * grid, 2 * side_cells * grid
fraction = eps_inf * passive / (eps_passive * thickness + eps_inf * passive)
k_film = film_stiffness(film_cells, side_cells, grid, eps_passive)
assert abs(k_film / (fraction * K) - 1) < 1e-6
assert film_stiffness(film_cells, side_cells, grid, 1e6) < 1e-4 * K
assert abs(film_stiffness(film_cells, side_cells, grid, 1e-4) / K - 1) < 0.01
shift = k_film / A
shift_three = curie_constant * passive / (eps_passive * thickness + eps_background * passive)
print(f"film {thickness*1e9:.1f} nm, passive layers {passive*1e9:.2f} nm in total")
print(f"passive permittivity {eps_passive:.1f}, field fraction f = {fraction:.5f}")
print(f"added film stiffness = {k_film:.3f} N/m")
print(f"lowering of T0 in the film, if k stays linear in T = {shift:.1f} K")
print(f"same with the other modes = {shift_three:.1f} K")
print(f"film normal mode at 300 K = {energy_meV(A*(300-T0)+k_film):.2f} meV")

# ---- Damping and an early first-order transition ----
damping = 5.0
overdamped_range = (damping / 2)**2 / energy_meV(A)**2
for offset, overdamped in ((0.9 * overdamped_range, True), (1.1 * overdamped_range, False)):
    roots = np.roots([1, damping, energy_meV(A * offset)**2])
    assert (np.max(np.abs(roots.imag)) < 1e-9) == overdamped
early = 10.0
print(f"damping {damping:.1f} meV: overdamped up to {overdamped_range:.1f} K above T0")
print(f"transition {early:.0f} K early: TO stops at {energy_meV(A*early):.2f} meV")

# ---- Retardation: transverse mode coupled to light ----
def photon_meV(wavelength):
    return sc.h * sc.c / wavelength / sc.e * 1e3


def added_inertia(wavelength):
    return eps_inf * omega_dep**2 / photon_meV(wavelength)**2


test_wavelength = 10e-6
light_sq = photon_meV(test_wavelength)**2
branches = np.roots([eps_inf, -(light_sq + eps_inf * (soft_300**2 + omega_dep**2)),
                     light_sq * soft_300**2])
assert abs(min(branches.real) * (1 + added_inertia(test_wavelength)) / soft_300**2 - 1) < 0.01
coupling_length = sc.h * sc.c / (omega_dep * 1e-3 * sc.e * np.sqrt(eps_inf))
print(f"light-coupling wavelength = {coupling_length*1e6:.2f} um")
print(f"added relative inertia at 100 nm wavelength = {added_inertia(100e-9):.2e}")

# ---- Free carriers ----
carrier_mass = 2.0
dep_rate = np.sqrt(K / mass)
density = sc.epsilon_0 * eps_inf * carrier_mass * sc.m_e * dep_rate**2 / sc.e**2
plasma_sq = 100 * omega_dep**2
screened = np.roots([1, -(soft_300**2 + omega_dep**2 + plasma_sq), plasma_sq * soft_300**2])
screened_mode = np.sqrt(min(screened.real))
assert abs(screened_mode / soft_300 - 1) < 0.01
print(f"carrier mass {carrier_mass:.1f} m_e: plasma energy screened by eps_inf = LO at {density*1e-6:.2e} cm^-3")
print(f"at 100 times that density, 300 K: lower LO = {screened_mode:.2f} meV")

# ---- Size of the depolarising field ----
static_polarisation = 0.10
static_field = static_polarisation / (sc.epsilon_0 * eps_inf)
field_per_pm = charge * 1e-12 / (sc.epsilon_0 * eps_inf * volume)
print(f"one-mode depolarising field for 0.001 nm displacement = {field_per_pm*1e-8:.2f} MV/cm")
print(f"field for {static_polarisation*100:.0f} uC/cm2 of ionic P = {static_field*1e-8:.1f} MV/cm")

print("all good")
```

It prints:

```
cell edge 0.395 nm, eps_inf 5.5
Born charge 8.0 e, reduced mass 20.0 u
T0 250 K, Curie constant 100000 K
local field/(P/eps0): long -0.6667, trans 0.3333
stiffness slope A = 0.03011 N/m per K
depolarising stiffness K = 547.4 N/m
longitudinal energy at T0 = 84.50 meV
longitudinal frequency at T0 = 20.43 THz
T (K), k (N/m), TO (meV), LO (meV), eps(0):
  400  4.516  7.68  84.85  672
  350  3.011  6.27  84.74  1006
  300  1.505  4.43  84.62  2006
  260  0.301  1.98  84.53  10006
  250  0.000  0.00  84.50  diverges
one-mode cooling for LO instability C/eps_inf = 18182 K
other TO modes (meV): 22.0 67.0
their strengths (meV): 30.0 35.0
three LO modes at 300 K (meV): 20.70 59.63 101.36
three LO modes at T0 (meV): 20.64 59.58 101.31
soft-mode share of each at T0: 0.129 0.276 0.595
background permittivity with other modes = 17.23
three-mode cooling for LO instability = 5804 K
film 20.0 nm, passive layers 0.40 nm in total
passive permittivity 10.0, field fraction f = 0.01088
added film stiffness = 5.956 N/m
lowering of T0 in the film, if k stays linear in T = 197.8 K
same with the other modes = 193.3 K
film normal mode at 300 K = 9.87 meV
damping 5.0 meV: overdamped up to 15.9 K above T0
transition 10 K early: TO stops at 1.98 meV
light-coupling wavelength = 6.26 um
added relative inertia at 100 nm wavelength = 2.55e-04
carrier mass 2.0 m_e: plasma energy screened by eps_inf = LO at 5.70e+19 cm^-3
at 100 times that density, 300 K: lower LO = 4.41 meV
one-mode depolarising field for 0.001 nm displacement = 4.27 MV/cm
field for 10 uC/cm2 of ionic P = 20.5 MV/cm
all good
```
